Hole density under compensation by equilibrium native donors

**1. What charge and dimensions fix**

Consider a semiconductor with a uniform density N_A of acceptors, each carrying charge −1. Native donors of charge +q, with q a positive integer, can form and disappear at temperature T. The atomic chemical potentials are held fixed. Let p, n and D be the densities of holes, conduction electrons and donors, and let E_F be the Fermi energy measured from the valence-band edge.

For dilute, noninteracting species, lowering E_F by δ multiplies the density of a species of charge +z by exp(zδ/kT). With λ = exp(δ/kT),

p → λp,  D → λ^q D.

The ratio D/p^q is therefore unchanged. Call it K:

D = K p^q.

If nearly all the acceptor charge is balanced by donors, qD ≈ N_A, and

p ≈ [N_A/(qK)]^(1/q).

The dimensions agree: K has the dimension of density^(1−q), so N_A/K has that of density^q. Dimensions alone would allow other functions of N_A; the charge argument supplies the exponent. It remains to find K, the corrections, and the conditions under which donors balance the acceptors.

Here "strong compensation" means p ≪ N_A and n ≪ N_A. All densities refer to the temperature at which the donors equilibrate, until cooling is treated in section 8.

**2. The simple case q = 1, by counting states**

Take a crystal of volume V with S = N_s V possible donor sites, A = N_A V ionized acceptors and d donors. Leave out conduction electrons for the moment. Neutrality requires P = A − d holes.

In a nondegenerate valence band, one hole has the partition function M = N_v V, where N_v is the effective density of states. P indistinguishable holes have M^P/P!. Let E0 be the free energy needed to form a donor when its released electron is placed at the valence edge. It includes the fixed chemical potentials of atoms exchanged with the surroundings. The internal degeneracy of the donor is taken as one; another value would multiply K. The weight of a state with d donors is

W(d) = S!/[d!(S−d)!] · exp(−dE0/kT) · M^P/P!.

Adding a donor changes d to d+1 and P to P−1. The three factors then change by (S−d)/(d+1), exp(−E0/kT) and P/M, so

W(d+1)/W(d) = [(S−d)/(d+1)] exp(−E0/kT) (P/M).

The weight is largest where this ratio is one. For large d, replace d+1 by d:

d/(S−d) = exp(−E0/kT) P/M.

When d ≪ S, division by V gives

D = K p,  K = (N_s/N_v) exp(−E0/kT).

Neutrality, p + D = N_A, becomes (1+K)p = N_A, or

p = N_A/(1+K).

Growth is linear at every degree of compensation in this model without minority electrons. The compensated fraction D/N_A = K/(1+K) does not depend on doping.

As a numerical case, take kT = 0.10341 eV, N_s = 5.60×10²² cm⁻³, N_v = 3.0472×10²⁰ cm⁻³ and E0 = 0.20 eV. Then K = 183.8 × exp(−1.934) ≈ 26.6, and N_A = 10¹⁸ cm⁻³ gives p ≈ 3.63×10¹⁶ cm⁻³. A direct sum of W(d) over all donor numbers, in a volume of 10⁻¹² cm³, gives the same density to this accuracy and an exponent of 1.0000 when N_A is doubled.

**3. General donor charge**

A donor of charge +q releases q electrons, which remove q holes. Now P = A − qd, and E0 refers to all q electrons placed at the valence edge. The hole factor in the ratio of weights becomes

[M^(P−q)/(P−q)!]/[M^P/P!] = M^(−q) P!/(P−q)!.

For P ≫ q, the quotient P!/(P−q)! is a product of q factors close to P, so the hole factor tends to (P/M)^q. Setting the ratio of weights to one gives

d/(S−d) = exp(−E0/kT)(P/M)^q.

In the dilute limit,

D = K p^q,  K = N_s exp(−E0/kT)/N_v^q.

Since p = N_v exp(−E_F/kT), this is the same as D = N_s exp[−(E0+qE_F)/kT]. A high Fermi level makes positive donors costly; a low one makes them cheap. This feedback limits the hole density.

The canonical sums were repeated for q = 2 and q = 3, with E0 = −0.80 and −1.70 eV. When N_A rose from 10¹⁸ to 2×10¹⁸ cm⁻³, the exponents were 0.5040 and 0.3375. For all three charges the sums agreed within 0.1% with the hole density found from neutrality. The sums use state counts and do not assume D = K p^q.

**4. Neutrality and the strong-compensation limit**

Restore the conduction electrons. At equilibrium in nondegenerate bands, n = N_c exp[−(E_g−E_F)/kT], where E_g is the gap and N_c the effective density of conduction states. Multiplication by p cancels E_F:

np = N_c N_v exp(−E_g/kT) = n_i².

Neutrality reads

p + qK p^q = N_A + n,  n = n_i²/p.

Move p to the right and divide by qK:

p^q = [N_A/(qK)] [1 + (n−p)/N_A].

The qth root gives

p = p0 [1 + (n−p)/N_A]^(1/q),

p0 = [N_A/(qK)]^(1/q) = N_v [N_A/(qN_s)]^(1/q) exp[E0/(qkT)].

Under strong compensation the bracket tends to one, so p → p0. At fixed K this is the required power law. When electrons are negligible, expansion of the root gives

p/p0 ≈ 1 − p0/(qN_A).

The asymptote is slightly too high because it assigns all the acceptor charge to donors and leaves none for holes.

For q = 2 and negligible n the equation can be solved in closed form. From 2Kp² + p − N_A = 0, the positive root is

p = [√(1+8KN_A) − 1]/(4K).

If KN_A ≪ 1, then √(1+8KN_A) ≈ 1 + 4KN_A and p → N_A: the holes are uncompensated. If KN_A ≫ 1, the square root dominates and p → √(8KN_A)/(4K) = √[N_A/(2K)], as required.

**5. The exponent between the limits**

Differentiate neutrality at fixed T and fixed chemical potentials. The derivatives are

d(qKp^q)/dp = q²Kp^(q−1) = q²D/p,

dn/dp = −n_i²/p² = −n/p.

Hence

(1 + q²D/p + n/p) dp = dN_A.

The local exponent s = d ln p/d ln N_A = (N_A/p)(dp/dN_A) is therefore

s = N_A/(p + n + q²D).

Without electrons, let c = qD/N_A be the compensated fraction. Then p = (1−c)N_A and q²D = qcN_A, so

s = 1/(1−c+qc) = 1/[1+(q−1)c].

This runs from 1 at c = 0 to 1/q at c = 1.

For q ≥ 2, the donor charge equals the hole density at

p* = (qK)^(−1/(q−1)).

Away from that point, qD/p = qKp^(q−1) = (p/p*)^(q−1). The ratio of donor charge to hole density therefore rises with p and N_A. Without electrons c rises with it; with electrons c first falls at low doping, where the donors mainly balance electrons. At the crossing, again without electrons, N_A = 2p* and c = 1/2, which gives s = 2/(q+1). For q = 2 the exponent there is 2/3, midway in compensation between linear and square-root growth.

Minority electrons spoil the law at low doping. As N_A → 0, neutrality becomes p + qKp^q = n_i²/p. Its solution is a nonzero p independent of N_A, so s → 0. If p* is not far above n_i, the linear regime never develops: for q = 2 the largest exponent reached is about 0.55, 0.69 and 0.91 when p*/n_i is 1, 7.2 and 100.

**6. A case: oxygen vacancies in SnO2**

The case is acceptor-doped SnO2, a wide-gap oxide, with doubly charged oxygen vacancies equilibrated at T = 1200 K. Masses, site densities and permittivity are rough typical values. E0 = −0.80 eV is an assumed value for one oxygen chemical potential, and the hot gap, acceptor depth, vacancy level and pair binding used below are also assumed. Negative E0 does not mean that vacancies form without limit: at the resulting Fermi level, E0 + 2E_F is positive.

The hole masses along three axes are taken as 1.2, 1.2 and 1.6 electron masses. For each axis,

∫dw/(2π) exp[−ħ²w²/(2mkT)] = [mkT/(2πħ²)]^(1/2),

where w is the wave number, integrated from −∞ to ∞, and k is Boltzmann's constant.

The product of three such integrals, times two for spin, gives

N_v = 2(m₁m₂m₃)^(1/2) [kT/(2πħ²)]^(3/2) = 3.05×10²⁰ cm⁻³.

With an electron mass of 0.30 electron masses and an assumed hot gap of 3.0 eV, n_i = 5.0×10¹³ cm⁻³. The oxygen-site density is N_s = 5.6×10²² cm⁻³. Thus

K = 5.60×10²² × exp(0.80/0.10341)/(3.0472×10²⁰)² = 1.381×10⁻¹⁵ cm³.

At the reference doping N_A = 10¹⁸ cm⁻³,

p0 = √[10¹⁸/(2×1.381×10⁻¹⁵)] = 1.90×10¹⁶ cm⁻³.

The full neutrality equation gives p = 1.88×10¹⁶ cm⁻³, or 1.88×10²² m⁻³. The asymptote is 0.96% above this root, in agreement with the predicted p0/(2N_A) = 0.95%. The vacancy density is 4.91×10¹⁷ cm⁻³, so vacancies balance 98.1% of the acceptor charge while filling about one oxygen site in 10⁵. The Fermi level is 1.00 eV above the valence edge.

The crossover scale is p* = 3.6×10¹⁴ cm⁻³, about seven times n_i. This ratio is sensitive to the assumed gap: a hot gap of 2.7 eV would make it 1.7. A scan at fixed K and T gives:

N_A = 10¹⁴ cm⁻³: p = 9.87×10¹³ cm⁻³, s = 0.561
N_A = 10¹⁵ cm⁻³: p = 4.49×10¹⁴ cm⁻³, s = 0.638
N_A = 10¹⁶ cm⁻³: p = 1.73×10¹⁵ cm⁻³, s = 0.547
N_A = 10¹⁷ cm⁻³: p = 5.84×10¹⁵ cm⁻³, s = 0.515
N_A = 10¹⁸ cm⁻³: p = 1.88×10¹⁶ cm⁻³, s = 0.505
N_A = 10¹⁹ cm⁻³: p = 6.00×10¹⁶ cm⁻³, s = 0.502

The exponent first rises and then falls. At 10¹⁴ cm⁻³ vacancies balance just 27% of the acceptor charge. Neutrality solved without electrons at this doping gives c = 0.184 and s = 1/1.184 = 0.845. The electrons, of density 2.6×10¹³ cm⁻³, lower the exponent to 0.561. A local slope near one half is therefore not enough to identify strong compensation. In the last decade p grows by a factor 3.18, close to √10 = 3.16.

**7. Removing the assumptions one at a time**

*Donor equilibrium.* Suppose that D is frozen at its reference value while N_A changes. Then p − n_i²/p = N_A − qD, and differentiation gives (1+n/p)dp = dN_A. Hence

s = N_A/(p+n).

At the reference this is 53. A 1% increase in N_A adds 10¹⁶ cm⁻³ uncompensated acceptors and raises p by about 53%; with equilibrium donors the rise is about 0.5%. The root law needs donors that respond to the doping.

*Nondegenerate holes.* Let y = exp(−E_F/kT). In the Fermi function, y exp(−t)/[1+y exp(−t)] ≈ y exp(−t) − y² exp(−2t), where t is hole energy over kT. Integration with the weight √t gives the second term an extra factor 2^(−3/2). The relative change at fixed E_F is −y/2^(3/2), here −0.002%. Once E_F approaches the valence edge, p no longer varies as exp(−E_F/kT) and the derivation fails.

*Complete ionization.* Let a neutral acceptor have four bound-hole states of binding energy E_A. Relative to the ionized state their total weight is 4 exp[(E_A−E_F)/kT]. Since exp(−E_F/kT) = p/N_v,

N⁰/N⁻ = p/K_A,  K_A(T) = (N_v/4) exp(−E_A/kT),

where N⁰ and N⁻ are the neutral and ionized acceptor densities. With E_A = 0.50 eV, K_A(1200 K) = 6.05×10¹⁷ cm⁻³. About 3.0% of acceptors are neutral, and p falls by 1.5%: the square root halves the loss of acceptor charge. The exponent becomes 0.497 at the reference and 0.48 at 10¹⁹ cm⁻³. The correction is small only for this depth: with E_A = 0.76 eV, 25% of acceptors are neutral at the reference, p falls by 13.5% and the exponent is 0.45.

*One donor charge.* For a singly charged vacancy with two spin states and a 2+/+ level at energy ε,

D⁺/D²⁺ = 2 exp[(E_F−ε)/kT].

For a negative-U vacancy, ε lies above the direct 2+/0 level, assumed here at 1.5 eV. Using 1.5 eV for ε thus overestimates D⁺ and lowers p by 0.4% at the reference doping. At lower doping E_F is higher and the same upper estimate grows, to 11% at 10¹⁵ cm⁻³ and 19% at 10¹⁴ cm⁻³, where E_F ≈ 1.55 eV lies above the 2+/0 level. Neutral vacancies do not enter neutrality, and at fixed chemical potentials they do not change D²⁺.

*Unpaired defects.* Each oxygen site has three neighbouring tin sites, of total density N_Sn = 2.8×10²² cm⁻³. For dilute acceptors on tin sites with pair binding energy E_b, the ratio of paired to unpaired vacancies is 3(N⁻/N_Sn)exp(E_b/kT). With an assumed E_b = 0.50 eV this is about 1.3%, and p falls by 0.7%. The result depends exponentially on E_b. The point-charge energy 2e²/(4πε₀ε_r r) at the Sn–O distance of 0.205 nm with ε_r = 12 is 1.17 eV, a crude figure at such short range. In the same pair model, E_b = 0.8, 1.0 and 1.17 eV lower p by about 10%, 33% and 59% and give exponents 0.42, 0.27 and 0.13. These values count one acceptor per vacancy; complexes with two acceptors are left out. The root law needs 3(N⁻/N_Sn)exp(E_b/kT) ≪ 1.

*Noninteracting charges.* At the reference doping and for the values assumed above, this assumption costs more than the four corrections just treated; at 10¹⁶ cm⁻³ and below it costs about 1% or less, less than the upper estimate for D⁺. In the Debye–Hückel limit, the potential energy between two unit charges, divided by kT, is l_B exp(−r/λ_D)/r, with

l_B = e²/(4πε₀ε_r kT),  λ_D^(−2) = 4πl_B Σz_i²n_i.

Here n_i in the sum is the density of charged species i, and ε_r = 12. Subtracting the bare potential of a charge z and letting r → 0 leaves the potential of its screening cloud, −zl_B/λ_D in units of kT/e. Building up the charge gradually supplies a factor one half, so its free energy shifts by −z²x kT, with x = l_B/(2λ_D). Exchanging q holes for one donor changes the sum of z² from q to q². Therefore

K → K exp[(q²−q)x].

For q = 2, p acquires a factor exp(−x) under strong compensation. At the reference λ_D = 4.8 nm and x = 0.121, and p falls by 11%. Since x grows approximately as √N_A, the exponent becomes approximately 1/2 − x/2 = 0.44; the numerical solution also gives 0.44. The exponent 1/q thus belongs to the ideal dilute model. With this shift, neutral acceptors and the upper estimate for D⁺ acting together, the exponent is 0.56, 0.50 and 0.44 at 10¹⁶, 10¹⁷ and 10¹⁸ cm⁻³: it passes through one half without a plateau. This estimate lets all the charges correlate at T. Randomly placed immobile acceptors, screened by the mobile donors and holes, give nearly the same shift at this order, x ≈ 0.124. The estimate overlaps with pairing, so the two shifts should not be added. At 10¹⁹ cm⁻³, x would be near 0.4 and the limiting formula should not be trusted for accurate numbers.

*Material constants.* Replacing the mass 1.6 by 1.2 at fixed E0 lowers p by 13%. Raising E0 by 0.1 eV raises it by 61%, close to the asymptotic factor exp[0.1/(2×0.10341)] = 1.62. These errors move the prefactor but not the ideal exponent.

The same dependence describes control by oxygen. Removing an oxygen atom contributes +μ_O to E0, where μ_O is its chemical potential. If the crystal equilibrates with ideal O₂ gas at fixed T, μ_O varies as (kT/2) ln P, with P the oxygen pressure. Substitution in exp[E0/(2kT)] gives p ∝ P^(1/4) at fixed N_A under strong compensation; the full exponent is 0.248 at the reference doping and 0.18 at 10¹⁵ cm⁻³. Both the pressure and the doping therefore act weakly on p.

**8. Cooling to the temperature of use**

Assume an ideal quench that preserves every donor and its charge. Let subscript h denote the hot equilibrium and u the temperature of use. Now N_A means the total acceptor density, N⁻ + N⁰. Hot neutrality, N⁻_h + n_h = p_h + qD, gives

N_A − qD = p_h − n_h + N⁰_h.

If acceptors were fully ionized at both temperatures, p − n would be preserved. If electrons are negligible beside holes both before and after cooling, the hole density would then retain the root law.

Deep acceptors behave differently. Neglecting electrons at use, N⁻_u = qD + p_u, so

N⁰_u = N_A − N⁻_u = p_h − n_h + N⁰_h − p_u.

Acceptor equilibrium gives p_u = K_A(T_u)N⁰_u/N⁻_u. Suppose that p_u and n_h are small beside p_h, and that p_h and N⁰_h are small beside N_A. Then N⁻_u ≈ N_A and N⁰_h ≈ N_A p_h/K_A(T_h), giving

p_u ≈ K_A(T_u) p_h [1/N_A + 1/K_A(T_h)].

With p_h ∝ N_A^(1/q), the logarithmic derivative is

s_u ≈ 1/q − K_A(T_h)/[K_A(T_h)+N_A].

There are two limits. For N_A ≪ K_A(T_h), s_u → 1/q − 1, and for q ≥ 2 more doping lowers the hole density at use. For N_A ≫ K_A(T_h), still with few neutral acceptors, s_u → 1/q. In the SnO2 case these two conditions overlap poorly: s_u peaks near 0.45 at about 5×10¹⁹ cm⁻³ and then falls. The turning point is at N_A = (q−1)K_A(T_h), here 6×10¹⁷ cm⁻³.

At 300 K, K_A = 3.79×10¹⁰ cm⁻³. With p_h = 1.856×10¹⁶ cm⁻³, which includes neutral acceptors, the reference case gives

p_u ≈ 3.79×10¹⁰ × 1.856×10¹⁶ × (1/10¹⁸ + 1/6.05×10¹⁷) = 1.87×10⁹ cm⁻³.

The full solution is 1.93×10⁹ cm⁻³. For N_A = 10¹⁷, 10¹⁸ and 10¹⁹ cm⁻³, the full solutions are 2.75, 1.93 and 3.86×10⁹ cm⁻³, with local exponents −0.37, 0.11 and 0.42. The density passes through a minimum, as the formula predicts. These are values of the noninteracting model. The frozen charges leave a random potential of rms size near 50 meV at the reference doping, about twice kT at 300 K, which can move the density by a factor of order two; the digits and the shallow minimum should not be carried over to a real sample. These values count only 2+ vacancies. Any singly charged or neutral vacancies present when hot would give up their electrons on cooling and cancel part of p_h − n_h + N⁰_h. With the upper estimate ε = 1.5 eV, the densities at 10¹⁷ and 10¹⁸ cm⁻³ fall to 1.66 and 1.59×10⁹ cm⁻³; with ε = 1.7 eV they are 2.56 and 1.88×10⁹ cm⁻³.

**9. Beside the real material**

SnO2 has a room-temperature gap of roughly 3.6 eV and is ordinarily n-type; useful p-type conduction is difficult to obtain. The doping range and the deep acceptor used here are plausible for that problem, but E0 and E_A are assumed, so the calculated density is not a prediction for a particular film; an acceptor depth of 0.76 eV instead of 0.50 eV would lower the density after cooling from 1.9×10⁹ to 6×10⁵ cm⁻³. Holes are treated as free band carriers; localization of holes by lattice distortion, a known concern in wide-gap oxides, is not included. Of the assumptions tested here, full ionization is the most damaging to a device estimate: with the 0.50 eV acceptor at the reference doping, dropping it at both temperatures lowers the hole density after cooling from 1.9×10¹⁶ to 1.9×10⁹ cm⁻³. Films grown too cold or too quickly for vacancies to equilibrate need not follow the root law even before cooling; the frozen-donor relation applies to them only if the donor density does not change with doping.

Computed values

```
T equilibration = 1200 K; T use = 300 K
kT equilibration = 0.10341 eV
hole masses = (1.2, 1.2, 1.6) electron masses
electron mass in band = 0.30 electron masses
hot gap = 3.00 eV; E0 = -0.80 eV
O sites = 5.60e+22; Sn sites = 2.80e+22 cm^-3
acceptor depth = 0.50 eV
vacancy 2+/0 level = 1.50 eV
pair binding = 0.50 eV; permittivity = 12.0
N_v = 3.0472e+20; N_c = 3.2987e+19 cm^-3
n_i = 5.0281e+13 cm^-3; K (q=2) = 1.3811e-15 cm^3
crossover hole density p* = 3.6202e+14 cm^-3
Canonical sums, N_A from 1e18 to 2e18 cm^-3:
 q=1, E0=0.20 eV, p=3.6278e+16 cm^-3, exponent=1.0000
 q=2, E0=-0.80 eV, p=1.8847e+16 cm^-3, exponent=0.5040
 q=3, E0=-1.70 eV, p=2.2850e+16 cm^-3, exponent=0.3375
Reference N_A = 1.00e+18 cm^-3
p asymptote = 1.9027e+16; p solved = 1.8847e+16 cm^-3
p solved = 1.8847e+22 m^-3
asymptote error = 0.956 %
n = 1.341e+11; donors = 4.9058e+17 cm^-3
Fermi energy above valence edge = 1.0021 eV
Scan: N_A, p, n in cm^-3; 2D/N_A; local exponent
 1e+14 9.8703e+13 2.561e+13 0.26911 0.5614
 1e+15 4.4893e+14 5.631e+12 0.55670 0.6378
 1e+16 1.7304e+15 1.461e+12 0.82711 0.5472
 1e+17 5.8386e+15 4.330e+11 0.94162 0.5150
 1e+18 1.8847e+16 1.341e+11 0.98115 0.5048
 1e+19 5.9988e+16 4.214e+10 0.99400 0.5015
frozen-donor exponent = 53.06
Changes of p at the reference, one effect at a time:
 Fermi statistics at fixed E_F = -0.00219 %
 neutral acceptors = -1.51 %
 singly charged vacancies, upper size = -0.40 %
 donor-acceptor pairs = -0.66 %
 Coulomb correlations = -11.30 %
 all hole masses set to 1.2 = -13.29 %
 E0 raised by 0.1 eV = 61.22 %
screening length = 4.794 nm; shift/kT = 0.1210
exponent with Coulomb correlations = 0.4440
K_A hot = 6.0525e+17; K_A at use = 3.7942e+10 cm^-3
hot neutral acceptor fraction = 2.98 %
hot p with neutral acceptors = 1.8562e+16 cm^-3
leading p at use = 1.8679e+09 cm^-3
After ideal quench: N_A, p in cm^-3; local exponent
 1e+17 2.7510e+09 -0.3726
 1e+18 1.9263e+09 0.1094
 1e+19 3.8560e+09 0.4181
```
